# Why the DIIS Matrix Becomes Ill-Conditioned, and What QR Preserves: verification in Python

```python
"""Why the DIIS matrix B = R^T R loses information near convergence.

Result under test: cond(B) = cond(R)^2. For damped linear iteration cond(R)
grows geometrically because residuals align with the slowest error mode.
In this model rounding B gives coefficient errors up to order eps*K^2, whereas
QR applied to residual differences gives at most order eps*K, with
K = ||R||_2 / sigma_min(dR). The QR estimate relies on a small minimum residual
rho; for aligned residuals with rho near ||R||_2 the QR error also scales as K^2.

R: matrix whose columns are stored residuals; dR: adjacent column differences.
c: DIIS coefficients with sum 1; rho: smallest attainable norm ||R c||.
g: contraction factors of the error modes. All quantities are dimensionless.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from mpmath import mp
from scipy.linalg import cho_factor, cho_solve, solve_triangular

mp.dps = 80
EPS = np.finfo(float).eps
n_modes, history = 8, 4
damping = mp.mpf(1) / 10
dielectric = [mp.mpf(j) for j in range(1, n_modes + 1)]
factors = [1 - damping * a for a in dielectric]


def to_double(matrix):
    return np.array([[float(matrix[i, j]) for j in range(matrix.cols)]
                     for i in range(matrix.rows)])


def to_mp(array):
    return mp.matrix(array.tolist())


def differences(matrix):
    out = mp.matrix(matrix.rows, matrix.cols - 1)
    for i in range(matrix.rows):
        for j in range(matrix.cols - 1):
            out[i, j] = matrix[i, j + 1] - matrix[i, j]
    return out


def singular_values(matrix):
    return sorted(list(mp.svd_r(matrix, compute_uv=False)), reverse=True)


def condition(matrix):
    s = singular_values(matrix)
    return s[0] / s[-1]


def solve_diis(gram):
    """Solve the bordered DIIS equations in extended precision."""
    m = gram.rows
    bordered = mp.matrix(m + 1, m + 1)
    rhs = mp.matrix(m + 1, 1)
    for i in range(m):
        for j in range(m):
            bordered[i, j] = gram[i, j]
        bordered[i, m] = bordered[m, i] = 1
    rhs[m] = 1
    solution = mp.lu_solve(bordered, rhs)
    return mp.matrix([solution[i] for i in range(m)])


def coefficients_from_gamma(gamma):
    g = [mp.mpf(0)] + [mp.mpf(x) for x in gamma]
    c = [g[i + 1] - g[i] for i in range(len(g) - 1)]
    return mp.matrix(c + [1 - g[-1]])


def solve_qr(stored):
    """Double-precision QR least squares on residual differences."""
    q, t = np.linalg.qr(np.diff(stored, axis=1))
    gamma = solve_triangular(t, q.T @ stored[:, -1])
    return coefficients_from_gamma([float(x) for x in gamma])


def relative_error(c, reference):
    return float(mp.norm(c - reference) / mp.norm(reference))


def amplification(matrix):
    return float(singular_values(matrix)[0]
                 / singular_values(differences(matrix))[-1])


# Damped iteration on a dense symmetric response matrix.
modes = mp.matrix(n_modes, n_modes)
for i in range(n_modes):
    for j in range(n_modes):
        modes[i, j] = (mp.sqrt(mp.mpf(2) / (n_modes + 1))
                       * mp.sin(mp.pi * (i + 1) * (j + 1) / (n_modes + 1)))
response = modes * mp.diag(dielectric) * modes.T
source = modes * mp.matrix([1] * n_modes)
x = mp.matrix(n_modes, 1)
residuals = []
for step in range(66):
    r = source - response * x
    residuals.append(r)
    x = x + damping * r


def window(k):
    out = mp.matrix(n_modes, history)
    for j in range(history):
        for i in range(n_modes):
            out[i, j] = residuals[k + j][i]
    return out


print("All quantities below are dimensionless")
print("Error modes:", n_modes, " stored residuals:", history)
print("Damping:", float(damping))
print("Dielectric eigenvalues:", [int(a) for a in dielectric])
print("Contraction factors:", [round(float(g), 3) for g in factors])

# Determinant of B from the iteration against the sum over mode subsets.
k_det = 20
R = window(k_det)
det_direct = mp.det(R.T * R)
det_modes = mp.mpf(0)
for subset in combinations(factors, history):
    vandermonde = mp.mpf(1)
    for a, b in combinations(subset, 2):
        vandermonde *= b - a
    weight = mp.mpf(1)
    for g in subset:
        weight *= g ** (2 * k_det)
    det_modes += weight * vandermonde ** 2
assert abs(det_direct / det_modes - 1) < mp.mpf(10) ** (-35)
print(f"det B at k=20: {float(det_direct):.4e}")

# Growth rates and alignment, measured on actual residual windows.
growth_R = condition(window(61)) / condition(window(60))
growth_dR = (condition(differences(window(61)))
             / condition(differences(window(60))))
assert abs(growth_R - factors[0] / factors[history - 1]) < 1e-3
assert abs(growth_dR - factors[0] / factors[history - 2]) < 1e-3
print(f"Growth per step of cond R at k=60: {float(growth_R):.6f}")
print(f"Growth per step of cond dR at k=60: {float(growth_dR):.6f}")
sines = []
for k in (0, 60):
    r = residuals[k]
    overlap = sum(modes[i, 0] * r[i] for i in range(n_modes))
    sines.append(float(mp.sqrt(1 - (overlap / mp.norm(r)) ** 2)))
assert sines[1] < 0.01 * sines[0]
print(f"Sine of angle to slow mode, k=0: {sines[0]:.4f}")
print(f"Sine of angle to slow mode, k=60: {sines[1]:.4e}")

# Solver comparison on identical stored double-precision residuals.
for k in (0, 20, 40, 60):
    stored = to_double(window(k))
    R = to_mp(stored)
    B = R.T * R
    eigenvalues = sorted(list(mp.eigsy(B, eigvals_only=True)))
    cond_R, cond_B = condition(R), eigenvalues[-1] / eigenvalues[0]
    assert abs(cond_B / cond_R ** 2 - 1) < mp.mpf(10) ** (-25)
    exact_c = solve_diis(B)
    rho = mp.norm(R * exact_c)
    gram_c = solve_diis(to_mp(stored.T @ stored))
    qr_c = solve_qr(stored)
    K = amplification(R)
    error_B = relative_error(gram_c, exact_c)
    error_QR = relative_error(qr_c, exact_c)
    ratio_B = float(mp.norm(R * gram_c) / rho)
    ratio_QR = float(mp.norm(R * qr_c) / rho)
    assert error_QR < 100 * EPS * K
    assert ratio_QR < 1.01
    print(f"k={k}: cond R {float(cond_R):.3e}, cond B {float(cond_B):.3e}")
    print(f"  cond dR {float(condition(differences(R))):.3e}, K {K:.3e}")
    print(f"  ||r_k|| {float(mp.norm(residuals[k])):.4e},"
          f" rho {float(rho):.4e}")
    print(f"  coefficient error: B {error_B:.2e}, QR {error_QR:.2e}")
    print(f"  attained norm / rho: B {ratio_B:.4e}, QR {ratio_QR:.8f}")

# The last window is deep in the regime where B cannot resolve the minimum.
assert error_B > 1e-3 and ratio_B > 100
print("Exact c at k=60:", [round(float(c), 3) for c in exact_c])
print("c from rounded B:", [round(float(c), 3) for c in gram_c])
rounded_eigs = sorted(list(mp.eigsy(to_mp(stored.T @ stored),
                                  eigvals_only=True)))
assert abs(rounded_eigs[0] - eigenvalues[0]) > 1000 * eigenvalues[0]
print(f"Smallest/largest eigenvalue, exact B:"
      f" {float(eigenvalues[0] / eigenvalues[-1]):.3e}")
print(f"Smallest/largest eigenvalue, rounded B:"
      f" {float(rounded_eigs[0] / rounded_eigs[-1]):.3e}")
normalised = to_mp(stored / np.linalg.norm(stored, axis=0))
cond_normalised = condition(normalised)
assert cond_normalised > cond_R / 10
print(f"cond R with unit columns, k=60: {float(cond_normalised):.3e}")

# Minimum residual formula and bounds from the smallest singular direction.
ones = mp.matrix([1] * history)
inverse_ones = mp.lu_solve(B, ones)
assert abs(rho ** 2 * sum(inverse_ones) - 1) < mp.mpf(10) ** (-25)
values, vectors = mp.eigsy(B)
smallest = min(range(history), key=lambda j: values[j])
sigma_min = mp.sqrt(values[smallest])
vector_sum = abs(sum(vectors[i, smallest] for i in range(history)))
lower, upper = sigma_min / mp.sqrt(history), sigma_min / vector_sum
assert lower <= rho <= upper * (1 + mp.mpf(10) ** (-25))
print(f"Bounds on rho, k=60: {float(lower):.3e} to {float(upper):.3e}")

# Differencing alone is insufficient if its Gram matrix is then formed.
dR_double = np.diff(stored, axis=1)
normal_gamma = mp.lu_solve(to_mp(dR_double.T @ dR_double),
                           to_mp((dR_double.T @ stored[:, -1])[:, None]))
normal_c = coefficients_from_gamma(list(normal_gamma))
normal_error = relative_error(normal_c, exact_c)
assert normal_error > 100 * error_QR
print(f"Error from difference normal equations, k=60: {normal_error:.2e}")

# Measured error exponents, before the rounded Gram matrix is destroyed.
amplifications, errors_B, errors_QR = [], [], []
for k in range(8, 37):
    stored = to_double(window(k))
    R = to_mp(stored)
    reference = solve_diis(R.T * R)
    K = amplification(R)
    amplifications.append(K)
    errors_B.append(relative_error(
        solve_diis(to_mp(stored.T @ stored)), reference))
    errors_QR.append(relative_error(solve_qr(stored), reference))
    assert errors_B[-1] < 100 * EPS * K ** 2
    assert errors_QR[-1] < 100 * EPS * K
slope_B = np.polyfit(np.log(amplifications), np.log(errors_B), 1)[0]
slope_QR = np.polyfit(np.log(amplifications), np.log(errors_QR), 1)[0]
# Individual rounding errors scatter, so the fitted exponents do too.
assert abs(slope_B - 2) < 0.4 and abs(slope_QR - 1) < 0.4
print(f"Error exponent in K, k=8 to 36: B {slope_B:.3f}, QR {slope_QR:.3f}")

# QR cannot remove noise already present in the residuals.
rng = np.random.default_rng(7)
stored = to_double(window(20))
R = to_mp(stored)
noise_level = 1e-10
noise = rng.normal(size=stored.shape)
noise *= noise_level * np.linalg.norm(stored, 2) / np.linalg.norm(noise)
noise_shift = relative_error(solve_qr(stored + noise), solve_diis(R.T * R))
assert 100 * noise_level < noise_shift < 5 * noise_level * amplification(R)
print(f"Relative residual noise, k=20: {noise_level:.1e}")
print(f"Resulting QR coefficient shift: {noise_shift:.2e}")

# Common scaling affects the bordered matrix, but not B's condition or c.
independent = rng.normal(size=(n_modes, history))
scaled_c, scaled_cond_B, border_cond = [], [], []
small_scale = 1e-4
for scale in (1.0, small_scale):
    gram = (scale * independent).T @ (scale * independent)
    border = np.ones((history + 1, history + 1))
    border[:history, :history] = gram
    border[-1, -1] = 0
    scaled_c.append(np.linalg.solve(border, np.eye(history + 1)[-1])[:-1])
    scaled_cond_B.append(np.linalg.cond(gram))
    border_cond.append(np.linalg.cond(border))
assert np.allclose(scaled_c[0], scaled_c[1], rtol=1e-6, atol=1e-6)
assert np.isclose(scaled_cond_B[0], scaled_cond_B[1], rtol=1e-10)
assert border_cond[1] > 1e5 * border_cond[0]
print(f"Common residual scale: 1 to {small_scale:.1e}")
print(f"cond B: {scaled_cond_B[0]:.3f} to {scaled_cond_B[1]:.3f}")
print(f"cond bordered: {border_cond[0]:.3e} to {border_cond[1]:.3e}")

# Unequal sizes of independent residuals do not by themselves spoil Cholesky.
sizes = np.array([1, 1e-3, 1e-6, 1e-9])
graded = independent * sizes
gram = graded.T @ graded
graded_c = cho_solve(cho_factor(gram), np.ones(history))
graded_c /= graded_c.sum()
R = to_mp(graded)
graded_error = relative_error(to_mp(graded_c[:, None]), solve_diis(R.T * R))
graded_cond_B = float(condition(R) ** 2)
assert graded_cond_B > 1e16 and graded_error < 1e-10
print("Graded residual size factors:", sizes.tolist())
print(f"Graded set: cond B {graded_cond_B:.3e}, c error {graded_error:.2e}")

# Difference conditioning and its sharp constant.
difference_cond = np.linalg.cond(np.diff(np.eye(history), axis=1))
assert np.isclose(difference_cond, 1 / np.tan(np.pi / (2 * history)))
for k in (0, 20, 40, 60):
    R = window(k)
    assert condition(differences(R)) <= difference_cond * condition(R)
print(f"Condition of difference matrix D: {difference_cond:.6f}")


def exact_determinants(R_exact):
    gram = R_exact.T * R_exact
    m = gram.rows
    one = sp.ones(m, 1)
    border = gram.row_join(one).col_join(one.T.row_join(sp.zeros(1)))
    dR = sp.Matrix.hstack(*[R_exact[:, j + 1] - R_exact[:, j]
                            for j in range(m - 1)])
    return gram.det(), border.det(), (dR.T * dR).det()


# Integer examples distinguish singular B from singular DIIS equations.
generic = sp.Matrix([[2, 1, 0], [1, 3, 1], [0, 2, 5], [1, 0, 2]])
planar = sp.Matrix([[1, 0, 1], [0, 1, 1]])
collinear = sp.Matrix([[1, 1, 1], [0, 1, 2]])
for example in (generic, planar, collinear):
    det_B, det_border, det_differences = exact_determinants(example)
    assert det_border == -det_differences
planar_dets = exact_determinants(planar)
collinear_dets = exact_determinants(collinear)
assert planar_dets[0] == 0 and planar_dets[1] != 0
assert collinear_dets[0] == 0 and collinear_dets[1] == 0
print("Planar residual columns:", planar.T.tolist())
print("Planar: det B, det bordered:", planar_dets[0], planar_dets[1])
print("Collinear residual columns:", collinear.T.tolist())
print("Collinear: det B, det bordered:", collinear_dets[0], collinear_dets[1])

print("no test failed")
```

Running it gives:

```
All quantities below are dimensionless
Error modes: 8  stored residuals: 4
Damping: 0.1
Dielectric eigenvalues: [1, 2, 3, 4, 5, 6, 7, 8]
Contraction factors: [0.9, 0.8, 0.7, 0.6, 0.5, 0.4, 0.3, 0.2]
det B at k=20: 2.4342e-31
Growth per step of cond R at k=60: 1.500000
Growth per step of cond dR at k=60: 1.285714
Sine of angle to slow mode, k=0: 0.9354
Sine of angle to slow mode, k=60: 8.5280e-04
k=0: cond R 3.047e+02, cond B 9.285e+04
  cond dR 4.820e+01, K 1.100e+02
  ||r_k|| 2.8284e+00, rho 4.0584e-01
  coefficient error: B 4.25e-13, QR 4.20e-16
  attained norm / rho: B 1.0000e+00, QR 1.00000000
k=20: cond R 3.153e+06, cond B 9.942e+12
  cond dR 8.518e+03, K 9.286e+04
  ||r_k|| 1.2212e-01, rho 3.6150e-05
  coefficient error: B 4.69e-10, QR 5.59e-14
  attained norm / rho: B 1.0000e+00, QR 1.00000000
k=40: cond R 1.042e+10, cond B 1.086e+20
  cond dR 1.276e+06, K 1.407e+07
  ||r_k|| 1.4781e-02, rho 1.3367e-09
  coefficient error: B 7.30e-03, QR 1.41e-11
  attained norm / rho: B 3.1293e+00, QR 1.00000000
k=60: cond R 3.465e+13, cond B 1.201e+27
  cond dR 1.944e+08, K 2.143e+09
  ||r_k|| 1.7970e-03, rho 4.8861e-14
  coefficient error: B 1.11e+00, QR 3.82e-11
  attained norm / rho: B 9.8142e+03, QR 1.00000000
Exact c at k=60: [-84.0, 318.333, -400.0, 166.667]
c from rounded B: [29.27, -62.379, 24.762, 9.347]
Smallest/largest eigenvalue, exact B: 8.327e-28
Smallest/largest eigenvalue, rounded B: -1.948e-17
cond R with unit columns, k=60: 3.363e+13
Bounds on rho, k=60: 4.489e-17 to 4.886e-14
Error from difference normal equations, k=60: 4.65e-01
Error exponent in K, k=8 to 36: B 1.956, QR 0.964
Relative residual noise, k=20: 1.0e-10
Resulting QR coefficient shift: 4.00e-06
Common residual scale: 1 to 1.0e-04
cond B: 6.657 to 6.657
cond bordered: 9.399e+00 to 1.229e+08
Graded residual size factors: [1.0, 0.001, 1e-06, 1e-09]
Graded set: cond B 1.316e+18, c error 1.78e-17
Condition of difference matrix D: 2.414214
Planar residual columns: [[1, 0], [0, 1], [1, 1]]
Planar: det B, det bordered: 0 -1
Collinear residual columns: [[1, 0], [1, 1], [1, 2]]
Collinear: det B, det bordered: 0 0
no test failed
```
